# Extrapolated energies and smeared forces as training labels for metals: verification in Python

```python
"""
Result under test: with electronic smearing of width w, the forces are gradients
of the free energy F = E - w*S, not of the extrapolated energy E0 = (E + F)/2.
Therefore dE0/dR + force = (w/2) dS/dR, which is nonzero in a metal whose density
of states at the Fermi level changes with geometry.
Symbols: E internal energy, S smearing entropy, mu chemical potential,
f occupation per spin state, u displacement of one atom in a two-atom chain cell.
Hartree atomic units throughout; spin factor 2 is contained in 'weight'.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erfc, expit, xlogy

HARTREE_MEV = constants.physical_constants["Hartree energy in eV"][0] * 1e3
BOHR_ANGSTROM = constants.physical_constants["Bohr radius"][0] * 1e10
FORCE_MEV_A = HARTREE_MEV / BOHR_ANGSTROM


def smearing(x, kind):
    """Occupation, entropy and d(occupation)/dx at x = (level - mu)/width."""
    if kind == "fermi":
        f, hole = expit(-x), expit(x)
        return f, -(xlogy(f, f) + xlogy(hole, hole)), -f * hole
    gauss = np.exp(-x**2) / np.sqrt(np.pi)
    return 0.5 * erfc(x), 0.5 * gauss, -gauss


def find_mu(levels, weight, electrons, width, kind):
    def excess(mu):
        return weight * smearing((levels - mu) / width, kind)[0].sum() - electrons
    return brentq(excess, levels.min() - 1, levels.max() + 1, xtol=1e-15, rtol=1e-14)


def width_times_entropy_gradient(levels, level_gradients, mu, weight, width, kind):
    """Response formula for w*dS/dR at fixed electron number."""
    x = (levels - mu) / width
    slope = smearing(x, kind)[2]
    mu_gradient = (slope * level_gradients).sum() / slope.sum()
    return weight * (x * slope * (level_gradients - mu_gradient)).sum()


def derivative(function, point, h):
    """Five-point central difference; works for arrays as well."""
    return (8 * (function(point + h) - function(point - h))
            - (function(point + 2 * h) - function(point - 2 * h))) / (12 * h)


# ---- Self-consistent cluster: the force theorem for both smearings ----
CL_HOP, CL_DECAY, CL_BOND, CL_U = 0.05, 2.0, 5.0, 0.05
CL_REP, CL_REP_DECAY, CL_WIDTH, CL_ELECTRONS = 0.02, 1.0, 0.01, 6
corners = np.array([[i, j, k] for i in (0, 1) for j in (0, 1) for k in (0, 1)], float)
cluster = CL_BOND * corners + np.random.default_rng(3).uniform(-0.4, 0.4, (8, 3))


def solve_cluster(positions, kind):
    """Return F, E0, forces, levels and mu with self-consistent site charges."""
    vectors = positions[:, None] - positions[None]
    distance = np.linalg.norm(vectors, axis=2) + np.eye(8)
    off = 1 - np.eye(8)
    h0 = -CL_HOP * np.exp(-(distance - CL_BOND) / CL_DECAY) * off
    repulsion = CL_REP * np.exp(-(distance - CL_BOND) / CL_REP_DECAY) * off
    neutral = CL_ELECTRONS / 8
    charge = np.full(8, neutral)
    for _ in range(3000):
        levels, c = np.linalg.eigh(h0 + np.diag(CL_U * (charge - neutral)))
        mu = find_mu(levels, 2, CL_ELECTRONS, CL_WIDTH, kind)
        f, s, _slope = smearing((levels - mu) / CL_WIDTH, kind)
        density = 2 * (c * f) @ c.T
        change = np.diag(density) - charge
        if np.abs(change).max() < 1e-13:
            break
        charge = charge + 0.2 * change
    assert np.abs(change).max() < 1e-12
    energy = ((density * h0).sum() + 0.5 * CL_U * ((charge - neutral)**2).sum()
              + 0.5 * repulsion.sum())
    ws = CL_WIDTH * 2 * s.sum()
    pair = 2 * density * (-h0 / CL_DECAY) - repulsion / CL_REP_DECAY
    forces = -((pair / distance)[:, :, None] * vectors).sum(axis=1)
    return energy - ws, energy - 0.5 * ws, forces, levels, mu


cluster_rows = {}
for kind in ("fermi", "gauss"):
    _, _, forces, levels, mu = solve_cluster(cluster, kind)
    rows = []
    for axis in range(3):
        def observables(shift):
            moved = cluster.copy()
            moved[0, axis] += shift
            result = solve_cluster(moved, kind)
            return np.concatenate(([result[0], result[1]], result[3]))
        grad = derivative(observables, 0.0, 0.005)
        response = 0.5 * width_times_entropy_gradient(
            levels, grad[2:], mu, 2, CL_WIDTH, kind)
        assert abs(forces[0, axis] + grad[0]) < 1e-7
        assert abs(grad[1] + forces[0, axis] - response) < 1e-7
        rows.append((forces[0, axis], -grad[0], -grad[1]))
    cluster_rows[kind] = max(rows, key=lambda r: abs(r[0] - r[2]))
    assert abs(cluster_rows[kind][0] - cluster_rows[kind][2]) > 1e-5

# ---- Metallic chain: two atoms per cell, one displaced by u ----
HOP, DECAY, REP, REP_DECAY = 0.1, 2.0, 0.05, 1.0
ELECTRONS, WIDTH, U_MAX, N_K = 1.5, 0.005, 0.6, 4000
K_MESH = -np.pi + 2 * np.pi * (np.arange(N_K) + 0.5) / N_K
K_FERMI = np.pi * ELECTRONS / 2


def band_root(u, k):
    t1, t2 = HOP * np.exp(-u / DECAY), HOP * np.exp(u / DECAY)
    return np.sqrt(t1**2 + t2**2 + 2 * t1 * t2 * np.cos(k))


def chain(u, width=WIDTH, kind="fermi", electrons=ELECTRONS):
    """Energies per cell, force along u, and the predicted label mismatch."""
    root = band_root(u, K_MESH)
    root_gradient = 2 * HOP**2 * np.sinh(2 * u / DECAY) / (DECAY * root)
    levels = np.concatenate((-root, root))
    gradients = np.concatenate((-root_gradient, root_gradient))
    weight = 2 / N_K
    mu = find_mu(levels, weight, electrons, width, kind)
    f, s, _slope = smearing((levels - mu) / width, kind)
    energy = weight * (f * levels).sum() + 2 * REP * np.cosh(u / REP_DECAY)
    ws = width * weight * s.sum()
    force = (-weight * (f * gradients).sum()
             - 2 * REP / REP_DECAY * np.sinh(u / REP_DECAY))
    mismatch = 0.5 * width_times_entropy_gradient(
        levels, gradients, mu, weight, width, kind)
    return {"F": energy - ws, "E0": energy - ws / 2, "half": ws / 2,
            "force": force, "mismatch": mismatch}


def zero_width_energy(u):
    band = quad(lambda k: -band_root(u, k), 0, K_FERMI, epsabs=1e-13, epsrel=1e-13)[0]
    return 2 / np.pi * band + 2 * REP * np.cosh(u / REP_DECAY)


def fermi_level_dos(u):
    return 2 / np.pi * band_root(u, K_FERMI) / (HOP**2 * np.sin(K_FERMI))


start, end = chain(0.0), chain(U_MAX)
end_half_width = chain(U_MAX, WIDTH / 2)
gauss_end = chain(U_MAX, kind="gauss")
gapped_end = chain(U_MAX, electrons=2.0)
fd_F = derivative(lambda u: chain(u)["F"], U_MAX, 0.005)
fd_E0 = derivative(lambda u: chain(u)["E0"], U_MAX, 0.005)
assert abs(end["force"] + fd_F) < 1e-8
assert abs(fd_E0 + end["force"] - end["mismatch"]) < 1e-8

# Leading width dependence of the half-entropy term; 4 % allows for the w^4 term.
leading_fermi = np.pi**2 / 6 * fermi_level_dos(U_MAX) * WIDTH**2
leading_gauss = fermi_level_dos(U_MAX) * WIDTH**2 / 4
assert abs(end["half"] / leading_fermi - 1) < 0.04
assert abs(gauss_end["half"] / leading_gauss - 1) < 0.04
assert 3.5 < end["mismatch"] / end_half_width["mismatch"] < 5.0
assert abs(gapped_end["mismatch"]) < 0.02 * abs(end["mismatch"])

# Errors against zero width, and the remedy with equal weights for F and force.
E_zero = zero_width_energy(U_MAX)
force_zero = -derivative(zero_width_energy, U_MAX, 0.01)
two_width_energy = (4 * end_half_width["F"] - end["F"]) / 3
two_width_force = (4 * end_half_width["force"] - end["force"]) / 3
error_F, error_E0 = end["F"] - E_zero, end["E0"] - E_zero
error_two = two_width_energy - E_zero
force_error = end["force"] - force_zero
force_error_E0 = -fd_E0 - force_zero
force_error_two = two_width_force - force_zero
assert abs(error_E0) < 0.1 * abs(error_F) and abs(error_two) < 0.1 * abs(error_F)
assert abs(force_error_E0) < 0.2 * abs(force_error)
assert abs(force_error_two) < 0.1 * abs(force_error)

# Integrated force along the path.
nodes, node_weights = np.polynomial.legendre.leggauss(16)
path_u = 0.5 * U_MAX * (nodes + 1)
path_weights = 0.5 * U_MAX * node_weights
path_force = np.array([chain(u)["force"] for u in path_u])
work = -(path_weights * path_force).sum()
delta_F, delta_E0 = end["F"] - start["F"], end["E0"] - start["E0"]
delta_half = end["half"] - start["half"]
delta_zero = E_zero - zero_width_energy(0.0)
assert abs(work - delta_F) < 1e-9
assert abs(work - delta_E0) > 1e-5

# Conservative polynomial model fitted to both kinds of energy label.
train_u = np.linspace(0, U_MAX, 13)
train = [chain(u) for u in train_u]
train_force = np.array([d["force"] for d in train])
powers = 2 * np.arange(6)


def basis(u):
    return (np.asarray(u)[:, None] / U_MAX)**powers


def basis_gradient(u):
    scaled = np.asarray(u)[:, None] / U_MAX
    return powers * scaled**np.maximum(powers - 1, 0) / U_MAX


def fit(label, force_length):
    """Least squares on energy and force_length*force; returns rms and path parts."""
    energies = np.array([d[label] for d in train])
    matrix = np.vstack((basis(train_u), -force_length * basis_gradient(train_u)))
    target = np.concatenate((energies, force_length * train_force))
    coefficients = np.linalg.lstsq(matrix, target, rcond=None)[0]
    residual = basis(train_u) @ coefficients - energies
    force_residual = -basis_gradient(train_u) @ coefficients - train_force
    energy_part = -(residual[-1] - residual[0])
    force_part = (path_weights * (basis_gradient(path_u) @ coefficients
                                  + path_force)).sum()
    return (np.sqrt(np.mean(residual**2)), np.sqrt(np.mean(force_residual**2)),
            energy_part, force_part)


fits = {(label, length): fit(label, length)
        for label in ("F", "E0") for length in (1.0, 0.01)}
for length in (1.0, 0.01):
    assert abs(sum(fits["E0", length][2:]) - delta_half) < 1e-9
assert fits["F", 1.0][0] < 0.05 * fits["E0", 1.0][0]
assert fits["F", 0.01][1] < 0.05 * fits["E0", 0.01][1]
assert fits["E0", 0.01][1] > fits["E0", 1.0][1]
assert fits["E0", 0.01][0] < fits["E0", 1.0][0]

# ---- Output ----
print(f"Cluster: width {CL_WIDTH} Ha, {CL_ELECTRONS} electrons, 8 atoms")
for kind, row in cluster_rows.items():
    print(f" {kind}: force {row[0]:.7f}, -dF/dR {row[1]:.7f}, -dE0/dR {row[2]:.7f} Ha/bohr")
print(f"Chain: hopping {HOP} Ha, hopping decay {DECAY} bohr")
print(f" repulsion {REP} Ha per bond, repulsion decay {REP_DECAY} bohr")
print(f" {ELECTRONS} electrons per cell, width {WIDTH} Ha = {WIDTH*HARTREE_MEV:.1f} meV")
print(f" path u = 0 to {U_MAX} bohr, {N_K} k points")
print("Energies per two-atom cell")
print(f" Fermi-level DOS: u=0 {fermi_level_dos(0):.4f}, end {fermi_level_dos(U_MAX):.4f} 1/Ha")
print(f" wS/2: u=0 {start['half']:.4e}, end {end['half']:.4e} Ha")
print(f" leading formula for wS/2 at end: {leading_fermi:.4e} Ha")
print(f" Gaussian wS/2 at end: {gauss_end['half']:.4e}, leading {leading_gauss:.4e} Ha")
print(f" change of F:               {delta_F:.8f} Ha")
print(f" minus integrated force:    {work:.8f} Ha")
print(f" change of E0:              {delta_E0:.8f} Ha")
print(f" change of zero-width E:    {delta_zero:.8f} Ha")
print(f" change of wS/2: {delta_half:.4e} Ha = {delta_half*HARTREE_MEV:.3f} meV per cell")
print(f" change of wS/2 per atom: {delta_half*HARTREE_MEV/2:.3f} meV")
print(f"At u = {U_MAX} bohr")
print(f" force {end['force']:.8f}, -dF/du {-fd_F:.8f}, -dE0/du {-fd_E0:.8f} Ha/bohr")
for width in (WIDTH / 2, WIDTH, 2 * WIDTH):
    value = chain(U_MAX, width)["mismatch"]
    print(f" mismatch, width {width:.4f} Ha: {value:.4e} Ha/bohr = {value*FORCE_MEV_A:.2f} meV/A")
print(f" mismatch, Gaussian, width {WIDTH} Ha: {gauss_end['mismatch']:.4e} Ha/bohr")
print(f" mismatch, gapped (2 electrons): {gapped_end['mismatch']:.2e} Ha/bohr")
print("Errors against zero width at the same u")
print(f" energy: F {error_F:.3e}, E0 {error_E0:.3e}, two-width {error_two:.3e} Ha")
print(f" force of F: {force_error:.3e} Ha/bohr")
print(f" -dE0/du: {force_error_E0:.3e}, two-width force: {force_error_two:.3e} Ha/bohr")
print(f"Fits: {len(powers)} even powers of u, {len(train_u)} geometries")
for (label, length), r in fits.items():
    print(f" label {label}, force weight length {length} bohr:")
    print(f"  rms energy {r[0]:.2e} Ha, rms force {r[1]:.2e} Ha/bohr")
    if label == "E0":
        print(f"  conflict in energies {r[2]:.3e} Ha, in forces {r[3]:.3e} Ha")
print("finished without a failed check")
```

Printed output:

```
Cluster: width 0.01 Ha, 6 electrons, 8 atoms
 fermi: force 0.0055604, -dF/dR 0.0055604, -dE0/dR 0.0078060 Ha/bohr
 gauss: force 0.0091405, -dF/dR 0.0091405, -dE0/dR 0.0110578 Ha/bohr
Chain: hopping 0.1 Ha, hopping decay 2.0 bohr
 repulsion 0.05 Ha per bond, repulsion decay 1.0 bohr
 1.5 electrons per cell, width 0.005 Ha = 136.1 meV
 path u = 0 to 0.6 bohr, 4000 k points
Energies per two-atom cell
 Fermi-level DOS: u=0 6.8907, end 8.8062 1/Ha
 wS/2: u=0 2.8405e-04, end 3.7132e-04 Ha
 leading formula for wS/2 at end: 3.6214e-04 Ha
 Gaussian wS/2 at end: 5.5154e-05, leading 5.5039e-05 Ha
 change of F:               0.00034057 Ha
 minus integrated force:    0.00034057 Ha
 change of E0:              0.00042784 Ha
 change of zero-width E:    0.00042327 Ha
 change of wS/2: 8.7276e-05 Ha = 2.375 meV per cell
 change of wS/2 per atom: 1.187 meV
At u = 0.6 bohr
 force -0.00404282, -dF/du -0.00404282, -dE0/du -0.00431765 Ha/bohr
 mismatch, width 0.0025 Ha: 6.1956e-05 Ha/bohr = 3.19 meV/A
 mismatch, width 0.0050 Ha: 2.7483e-04 Ha/bohr = 14.13 meV/A
 mismatch, width 0.0100 Ha: 1.0795e-03 Ha/bohr = 55.51 meV/A
 mismatch, Gaussian, width 0.005 Ha: 3.7024e-05 Ha/bohr
 mismatch, gapped (2 electrons): -9.41e-07 Ha/bohr
Errors against zero width at the same u
 energy: F -3.664e-04, E0 4.911e-06, two-width 1.123e-06 Ha
 force of F: 2.573e-04 Ha/bohr
 -dE0/du: -1.756e-05, two-width force: -4.338e-06 Ha/bohr
Fits: 6 even powers of u, 13 geometries
 label F, force weight length 1.0 bohr:
  rms energy 5.48e-10 Ha, rms force 1.18e-08 Ha/bohr
 label F, force weight length 0.01 bohr:
  rms energy 3.59e-10 Ha, rms force 2.40e-08 Ha/bohr
 label E0, force weight length 1.0 bohr:
  rms energy 2.73e-05 Ha, rms force 5.46e-06 Ha/bohr
  conflict in energies 8.412e-05 Ha, in forces 3.160e-06 Ha
 label E0, force weight length 0.01 bohr:
  rms energy 3.22e-07 Ha, rms force 1.60e-04 Ha/bohr
  conflict in energies 1.022e-06 Ha, in forces 8.625e-05 Ha
finished without a failed check
```
